**Q:** I regard the Casimir force as a sum of retarded van der Waals attractions between molecules. Summing the $R^{-7}$ law for two perfect conductors gives about 80 percent of $\pi^2\hbar c/(240a^4)$. So the pairs explain most of the force, and many-body effects add the missing fifth.

**A:** The 80 percent can be reproduced, but it does not support that conclusion. Which molecular potential are you summing?

**Q:** The retarded one. Where does its coefficient come from?

**A:** Take zero temperature and identical atoms with induced dipoles $\mathbf p=4\pi\varepsilon_0\alpha'\mathbf E$, where $\alpha'$ is the polarizability volume. Each dipole is driven by the fields of the others, so the modes satisfy $D(\omega)=\det(1-M)=0$, where the block $M_{ij}$ is $\alpha'$ times the dipole field coupling, and $M_{ii}=0$.

In a large box $D$ depends on $\omega^2$. Summing $\hbar\omega/2$ over its zeros, minus its poles (the uncoupled modes), is a contour integral around the right half-plane. With $\omega=i\xi$ and one integration by parts,

$$E=\frac{1}{2\pi i}\oint\frac{\hbar\omega}{2}\,d\ln D=-\frac{\hbar}{4\pi}\int_{-\infty}^{\infty}\xi\,\frac{d\ln D}{d\xi}\,d\xi=\frac{\hbar}{2\pi}\int_0^\infty\ln D(i\xi)\,d\xi .$$

The retarded dipole field at distance $R$ along the unit vector $\mathbf n$ is

$$\mathbf E=\frac{e^{ikR}}{4\pi\varepsilon_0R^3}\left\{k^2R^2[\mathbf p-\mathbf n(\mathbf n\cdot\mathbf p)]+(1-ikR)[3\mathbf n(\mathbf n\cdot\mathbf p)-\mathbf p]\right\}.$$

At imaginary frequency $ikR=-x$ with $x=\xi R/c$. Apart from $e^{-x}/(4\pi\varepsilon_0R^3)$, the coupling is $2(1+x)$ along $\mathbf n$ and $-(1+x+x^2)$ in each transverse direction.

Now expand $\ln\det(1-M)=-\mathrm{tr}M-\tfrac12\mathrm{tr}M^2-\dots$. The first term vanishes, and for two atoms $\mathrm{tr}M^2=2\,\mathrm{tr}(M_{12}M_{21})$. If $R$ is large enough that $\alpha'$ keeps its static value for $\xi\lesssim c/R$,

$$U=-\frac{\hbar c\,\alpha'^2}{2\pi R^7}\int_0^\infty e^{-2x}\left[4(1+x)^2+2(1+x+x^2)^2\right]dx .$$

The bracket is $6+12x+10x^2+4x^3+2x^4$. Since $\int_0^\infty x^ne^{-2x}dx=n!/2^{n+1}$, the integral is $3+3+\tfrac52+\tfrac32+\tfrac32=\tfrac{23}{2}$, and

$$U=-\frac{C}{R^7},\qquad C=\frac{23\hbar c\,\alpha'^2}{4\pi}.$$

**Q:** Then I sum over two half-spaces of number density $N$.

**A:** First put one atom at height $z$ above one half-space:

$$U_{\rm wall}=-NC\int_z^\infty dh\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+h^2)^{7/2}}=-\frac{2\pi NC}{5}\int_z^\infty\frac{dh}{h^5}=-\frac{\pi NC}{10z^4}.$$

The second half-space contributes $N\,dz$ atoms per area, so the energy per area is $\mathcal E=\int_a^\infty N\,U_{\rm wall}\,dz$. I count attractive pressure as positive, so $P=d\mathcal E/da=\pi N^2C/(10a^4)$. With $g=4\pi N\alpha'$,

$$P_{\rm pair}=\frac{23\hbar c}{640\pi^2a^4}\,g^2 .$$

To reach your number you need $g$ for a conductor.

**Q:** I use the Clausius-Mossotti relation and let $\varepsilon\to\infty$.

**A:** That is the first hidden choice. In a cubic or isotropic medium the field on an atom is $E+P_m/(3\varepsilon_0)$, with polarization $P_m=(\varepsilon-1)\varepsilon_0E$. Also $P_m=g\varepsilon_0$ times that local field, so

$$\varepsilon-1=g\left(1+\frac{\varepsilon-1}{3}\right)\quad\Rightarrow\quad g=\frac{3(\varepsilon-1)}{\varepsilon+2}\to3 .$$

With $P_0=\pi^2\hbar c/(240a^4)$,

$$\frac{P_{\rm pair}}{P_0}=\frac{23\cdot9}{640\pi^2}\cdot\frac{240}{\pi^2}=\frac{77.625}{\pi^4}=0.797 .$$

Had you used the dilute relation $g=\varepsilon-1$, the sum would have diverged. The 80 percent depends on a local-field correction, which is itself a collective effect.

**Q:** Even so, isn't the remaining fifth the many-body part? What does an exact treatment of the plates give?

**A:** Let us treat them as continuous media with constant $\varepsilon$. For wave vector $k$ along the plates and $\kappa^2=k^2+\xi^2/c^2$, a round trip across the gap multiplies a wave by $r^2e^{-2\kappa a}$. The gap modes therefore have $D=1-r^2e^{-2\kappa a}$ for each polarization. Applying the same energy formula and differentiating with respect to $a$,

$$P=\frac{\hbar}{2\pi}\int_0^\infty d\xi\int_0^\infty\frac{k\,dk}{2\pi}\sum_{s,p}\frac{2\kappa\,r^2e^{-2\kappa a}}{1-r^2e^{-2\kappa a}} .$$

At fixed $\xi$, $k\,dk=\kappa\,d\kappa$. Then set $\xi=c\kappa u$, where $0<u<1$, so $d\xi=c\kappa\,du$ at fixed $\kappa$. Expand the fraction as $\sum_n r^{2n}e^{-2n\kappa a}$ and use $\int_0^\infty\kappa^3e^{-2n\kappa a}d\kappa=3/(8n^4a^4)$:

$$P=\frac{3\hbar c}{16\pi^2a^4}\int_0^1du\left[\mathrm{Li}_4(r_s^2)+\mathrm{Li}_4(r_p^2)\right],\qquad \mathrm{Li}_4(y)=\sum_{n\ge1}\frac{y^n}{n^4}.$$

For ideal mirrors $r^2=1$ and $\mathrm{Li}_4(1)=\pi^4/90$, which gives $P_0$. For a dielectric, let $\Delta=\varepsilon-1$. The decay constant inside is $\kappa s$ with $s=\sqrt{1+\Delta u^2}$, and

$$r_s=\frac{1-s}{1+s},\qquad r_p=\frac{\varepsilon-s}{\varepsilon+s}.$$

**Q:** Do the pairs appear in this formula at all?

**A:** Yes, at small $\Delta$. Use $s=1+\tfrac12\Delta u^2-\tfrac18\Delta^2u^4+\dots$. Then

$$r_s=-\frac{\Delta u^2}{4}+\frac{\Delta^2u^4}{8}+\dots$$

For $r_p$ the numerator is $\Delta(1-\tfrac12u^2)+\tfrac18\Delta^2u^4$, and the inverse denominator is $\tfrac12[1-\tfrac12\Delta(1+\tfrac12u^2)]$. Their product is

$$r_p=\frac{\Delta(2-u^2)}{4}+\frac{\Delta^2(u^4-2)}{8}+\dots$$

Through third order $\mathrm{Li}_4(r^2)=r^2$, and squaring gives

$$r_s^2+r_p^2=\frac{\Delta^2}{16}(4-4u^2+2u^4)+\frac{\Delta^3}{16}(-4+2u^2+2u^4-2u^6)+\dots$$

The integrals over $u$ are $\tfrac{23}{120}\Delta^2$ and $-\tfrac{169}{840}\Delta^3$. Therefore

$$P=\frac{23\hbar c}{640\pi^2a^4}\Delta^2\left[1-\frac{169}{161}\Delta+\dots\right].$$

The leading term is your pair sum, since $g=\Delta$ to that order. To separate the local field from the rest, invert the Clausius-Mossotti relation: $\Delta=3g/(3-g)=g+g^2/3+\dots$, so $\Delta^2=g^2(1+\tfrac23g+\dots)$. The bracket multiplying $g^2$ becomes

$$1+\left(\frac23-\frac{169}{161}\right)g+\dots=1-\frac{185}{483}\,g+\dots$$

**Q:** How do you know that this correction comes from three bodies?

**A:** At fixed density, powers of $g$ count powers of $\alpha'$. The $\alpha'^3$ term of the determinant is $-\tfrac13\mathrm{tr}M^3$, built from loops $i\to j\to k\to i$. No atom couples to itself, so the three atoms are distinct.

Individual triples can have either sign. The numerical check evaluates the determinant directly. In units of $\hbar c\,\alpha'^3/R^{10}$, the extra energy is $+1.656$ for an equilateral triangle of side $R$ and $-0.058$ for an equally spaced line with spacing $R$. Summed over two dilute plates, the triples reduce the attraction.

**Q:** Reduce it? For conductors I needed many-body effects to increase it.

**A:** The error of the pair sum changes sign. With constant $\varepsilon$ and $g$ from Clausius-Mossotti, the computed ratios are:

| $\varepsilon$ | exact$/P_0$ | pair$/P_0$ | pair/exact |
|---:|---:|---:|---:|
| 2 | 0.039 | 0.050 | 1.28 |
| 10 | 0.278 | 0.448 | 1.61 |
| 100 | 0.590 | 0.751 | 1.27 |
| $10^4$ | 0.911 | 0.796 | 0.87 |

The two agree near $\varepsilon\approx911$, where the small-$g$ expansion has long ceased to apply. That agreement is a crossing of two curves, not evidence of additivity. Your 80 percent is the far end of the same comparison.

**Q:** At that far end, at least, the pair sum has a definite value.

**A:** It has one after you decide what the mirror is made of. You gave the elements electric dipoles only. Let them also have magnetic dipoles, $\mathbf m/c=4\pi\varepsilon_0\beta'\,c\mathbf B$. At imaginary frequency, and apart from $1/(4\pi\varepsilon_0)$, an electric dipole produces $c\mathbf B=-f\,\mathbf n\times\mathbf p$, and a magnetic one produces $\mathbf E=f\,\mathbf n\times\mathbf m/c$, with $f=x(1+x)e^{-x}/R^3$.

On the return path $\mathbf n$ reverses, so a mixed loop gives $f^2\,\mathbf n\times(\mathbf n\times\mathbf p)=-f^2\mathbf p_\perp$, whose trace is $-2f^2$. Its integral is

$$-2\int_0^\infty(x^2+2x^3+x^4)e^{-2x}dx=-2\left(\frac14+\frac34+\frac34\right)=-\frac72 .$$

There are two mixed loops. A purely magnetic loop has the same $\tfrac{23}{2}$ as an electric one, so

$$U=-\frac{\hbar c}{4\pi R^7}\left[23(\alpha'^2+\beta'^2)-14\alpha'\beta'\right].$$

**Q:** Why should a perfect conductor have magnetic elements?

**A:** Because its reflection does not exclude them. With permeability $\mu$,

$$r_s=\frac{\mu-s}{\mu+s},\qquad r_p=\frac{\varepsilon-s}{\varepsilon+s},\qquad s=\sqrt{1+(\varepsilon\mu-1)u^2}.$$

Let $\varepsilon\to\infty$ and $\mu\to0$ with $\varepsilon\mu=1$. Then $s=1$, $r_s\to-1$ and $r_p\to1$, the same ideal mirror with the same pressure $P_0$. The magnetic local-field relation, of the same form, gives $g_M=4\pi N\beta'=3(\mu-1)/(\mu+2)\to-\tfrac32$, while $g_E=3$. In the pair pressure, $23g^2$ is replaced by

$$23\left(9+\frac94\right)-14(3)\left(-\frac32\right)=258.75+63=321.75,$$

$$\frac{P_{\rm pair}}{P_0}=\frac{321.75}{640\pi^2}\cdot\frac{240}{\pi^2}=1.239 .$$

At $a=1\ \mu\mathrm m$, $P_0=1.300$ mPa. The electric sum gives $0.797\times1.300=1.036$ mPa, and the electric-plus-magnetic sum gives $1.2387\times1.300=1.610$ mPa. Both use the pair law at $g$ of order one, where nothing justifies stopping at pairs.

**Q:** Suppose I keep the electric description and treat 0.797 as an empirical correction factor for conductors.

**A:** Try it on an atom at distance $z$ from an ideal wall. The atom couples to its image at distance $2z$, whose dipole is $(-p_x,-p_y,p_z)$. The transverse couplings change sign, and to first order in $\alpha'$, with $x=2z\xi/c$,

$$U=-\frac{\hbar c\,\alpha'}{2\pi(2z)^4}\int_0^\infty e^{-x}\left[2(1+x)+2(1+x+x^2)\right]dx=-\frac{12\,\hbar c\,\alpha'}{32\pi z^4}=-\frac{3\hbar c\,\alpha'}{8\pi z^4}.$$

The pair result is $-\pi NC/(10z^4)$. Inserting $C$ and $N\alpha'=g/(4\pi)=3/(4\pi)$ gives $-69\hbar c\,\alpha'/(160\pi z^4)$. The ratio of pair to exact is $\tfrac{69}{160}\cdot\tfrac83=1.15$. The same description is 20 percent too low for two plates and 15 percent too high here, each relative to the exact value.

**Q:** So would the factor work if I restricted it to parallel plates?

**A:** Only to thick ones. A plate of thickness $t$ is a half-space minus a half-space set back by $t$. Subtracting this for both plates gives $P(a)-2P(a+t)+P(a+2t)$. Since $P\propto a^{-4}$, the pair sum is multiplied by

$$F=1-\frac{2}{(1+t/a)^4}+\frac{1}{(1+2t/a)^4}.$$

For $t=a$, $F=0.887$ and the sum is $0.707P_0$. For $t=a/10$, $F=0.116$ and the sum is $0.093P_0$, or 0.120 mPa at 1 µm. An ideal mirror of either thickness still gives $P_0$, because the field is excluded from its interior and the deeper material has nothing to respond to. The pair sum lets every buried atom attract as if the atoms in front of it were absent.

**Q:** Then when may I add pairs?

**A:** When $g\ll1$, with the gap large compared with the atomic spacing. The relative error is then about $0.38g$ for thick plates in this constant-$\varepsilon$ model: at $\varepsilon=1.1$, where $g=0.097$, the pair sum is 3.7 percent above the exact pressure. For dense bodies, use the reflection coefficients.

## What the check program prints

The program is published apart. Its output:

```
gap a = 1.0 micrometre
ideal-mirror pressure P0 = 1.3001 mPa
pair sum, electric, thick plates = 1.0361 mPa
pair sum, electric + magnetic = 1.6104 mPa
electric pair sum / P0 = 0.7969 (dimensionless)
electric + magnetic pair sum / P0 = 1.2387 (dimensionless)
thickness 1.0 a: geometry factor = 0.8873, pair sum / P0 = 0.7071
  pair-sum pressure = 0.9193 mPa
thickness 0.1 a: geometry factor = 0.1162, pair sum / P0 = 0.0926
  pair-sum pressure = 0.1204 mPa
exact / P0, plate 0.1 a thick, eps = 1e12: 0.99997
P0 from mode sum / closed form = 0.99986
pair coefficient U R^7/(hbar c alpha'^2) = -1.83028
same for conducting balls = -2.84490
three-body coefficients E R^10/(hbar c alpha'^3):
  equilateral triangle, side R = 1.65575
  equally spaced line, spacing R = -0.05782
cubic-lattice local-field sum = 4.18878
4 pi/3 = 4.18879
first correction per (eps-1) = -1.0498
first correction per g = -0.3830
constant eps: g, exact/P0, pair/P0, pair/exact (dimensionless)
  eps=1.1: 0.0968, 0.00080, 0.00083, 1.0369
  eps=2: 0.7500, 0.03903, 0.04981, 1.2762
  eps=4: 1.5000, 0.13222, 0.19922, 1.5067
  eps=10: 2.2500, 0.27784, 0.44825, 1.6134
  eps=100: 2.9118, 0.58989, 0.75071, 1.2726
  eps=10000: 2.9991, 0.91145, 0.79642, 0.8738
  eps=1e+06: 3.0000, 0.98607, 0.79689, 0.8082
accidental agreement at eps = 911.2
atom-wall coefficients -U z^4/(hbar c alpha'):
  exact = 0.11937, pair sum = 0.13727
  pair sum / exact = 1.1500
all tests passed
```
